# Reversal-Curve Densities by Local Quadratic Regression: Noise, Bias and the Reversible Ridge: a program that tests the result

```python
"""
Result under test: local quadratic regression of first-order reversal curves
P(Er,E) estimates rho = -(1/2) d2P/(dEr dE) as a positive local average.
Extending each curve by its first value for E<Er adds a reversible ridge
(1/2) chi(Er) delta(E-Er); fitting measured points alone does not.
Er: reversal field, E: later ascending field, both in MV/cm.
P: polarization in uC/cm2; rho in uC/cm2/(MV/cm)^2.
m: window half-width in grid steps; h: field step; lag=(E-Er)/h.
chi: derivative of the state-independent reversible polarization.
"""
import numpy as np
from scipy import constants as const
from scipy.ndimage import correlate1d
from scipy.special import ndtr, ndtri

rng = np.random.default_rng(7241)
eps_unit = const.epsilon_0 * 1e10       # uC/cm2 per MV/cm
populations = [(18.0, 1.2, 0.30), (3.0, 0.5, 0.15)]
eps_background, eps_tunable, tuning_field = 25.0, 10.0, 1.0
max_field = 3.0
field = np.linspace(-max_field, max_field, 241)
h = field[1] - field[0]


def gaussian(x, width):
    return np.exp(-0.5 * (x / width)**2) / (width * np.sqrt(2 * np.pi))


def irreversible(er, e):
    return sum(p * (1 - 2 * ndtr(-(er + c) / w) * ndtr(-(e - c) / w))
               for p, c, w in populations)


def density(er, e):
    return sum(p * gaussian(er + c, w) * gaussian(e - c, w)
               for p, c, w in populations)


def reversible(e):
    return eps_unit * (eps_background * e
                       + eps_tunable * tuning_field * np.tanh(e / tuning_field))


def chi(e):
    return eps_unit * (eps_background
                       + eps_tunable / np.cosh(e / tuning_field)**2)


def polarization(er, e):
    return irreversible(er, e) + reversible(e)


def index(value):
    return int(round((value + max_field) / h))


def square_sum(m):
    return m * (m + 1) * (2 * m + 1) / 3


def extend(p):
    k = np.arange(p.shape[-1])
    return p[..., k[:, None], np.maximum(k[:, None], k[None, :])]


def estimate(p, m):
    t = np.arange(-m, m + 1, dtype=float)
    mixed = correlate1d(correlate1d(p, t, axis=-1), t, axis=-2)
    return -mixed / (2 * h**2 * square_sum(m)**2)


def design(a, b):
    return np.column_stack([np.ones(a.size), a, b, a*a, b*b, a*b])


def domain_weights(m, lag):
    a, b = np.meshgrid(np.arange(-m, m + 1), np.arange(-m, m + 1),
                       indexing="ij")
    keep = lag + b - a >= 0
    a, b = a[keep].astype(float), b[keep].astype(float)
    weights = np.linalg.pinv(design(a / m, b / m))[5] / m**2
    return a, b, weights


def domain_estimate(p, i, j, m):
    a, b, w = domain_weights(m, j - i)
    return -(w @ p[i + a.astype(int), j + b.astype(int)]) / (2 * h**2)


def domain_sd(m, lag, sigma, tau):
    a, b, w = domain_weights(m, lag)
    rows = np.array([w[a == r].sum() for r in np.unique(a)])
    return np.sqrt(sigma**2 * (w @ w) + tau**2 * (rows @ rows)) / (2 * h**2)


def full_sd(m, sigma):
    return sigma / (2 * h**2 * square_sum(m))


def extended_sd(m, lags, sigma):
    """Noise of a sum of extended estimates at one Er and given lags."""
    t = np.arange(-m, m + 1, dtype=float)
    weights = np.zeros((2*m + 1, 6*m + 1))
    for lag in lags:
        weights[:, lag + 2*m:lag + 4*m + 1] += np.outer(t, t)
    for row in range(2*m + 1):
        first = row + 2*m
        weights[row, first] += weights[row, :first].sum()
        weights[row, :first] = 0
    return sigma * np.linalg.norm(weights) / (2 * h**2 * square_sum(m)**2)


def kernel_height(cell, m):
    return np.maximum(m*(m+1) - cell*(cell+1), 0) / (2*square_sum(m)*h)


gl_x, gl_w = np.polynomial.legendre.leggauss(6)


def kernel_nodes(m):
    cells = np.arange(-m, m)
    nodes = (cells[:, None] + 0.5 + gl_x / 2) * h
    weights = kernel_height(cells, m)[:, None] * h * gl_w / 2
    return nodes.ravel(), weights.ravel()


def ridge_profile(m, er, lag):
    cells = np.arange(-m, m)
    nodes = er + (cells[:, None] + 0.5 + gl_x / 2) * h
    cell_integral = chi(nodes) @ gl_w * h / 2
    return 0.5 * np.sum(kernel_height(cells, m)
                        * kernel_height(cells - lag, m) * cell_integral)


# Relay histories, density derivative and initial reversible slope.
quantile = ndtri((np.arange(500) + 0.5) / 500)
relay_error = 0.0
for er, e in [(-1.0, 1.1), (-0.45, 0.6), (-1.5, 0.3)]:
    total = 0.0
    for amplitude, center, width in populations:
        up = center + width * quantile[:, None]
        down = -center + width * quantile[None, :]
        state = np.ones((500, 500))
        for f in np.r_[np.linspace(3, er, 25), np.linspace(er, e, 25)]:
            state = np.where(up <= f, 1, np.where(down >= f, -1, state))
        total += amplitude * state.mean()
    relay_error = max(relay_error, abs(total - irreversible(er, e)))
assert relay_error < 0.1                 # finite relay-grid resolution
step = 1e-3
for er, e in [(-1.0, 1.1), (-0.45, 0.6)]:
    mixed = (polarization(er+step, e+step) - polarization(er+step, e-step)
             - polarization(er-step, e+step)
             + polarization(er-step, e-step)) / (4 * step**2)
    assert np.isclose(-mixed / 2, density(er, e), rtol=1e-3)
for er in [-1.2, 0.0, 0.5]:
    slope = (polarization(er, er + 1e-4) - polarization(er, er)) / 1e-4
    assert abs(slope - chi(er)) < 1e-3

# Regression, averaging kernel and leading smoothing bias.
surface = polarization(field[:, None], field[None, :])
extended_surface = extend(surface)
i_soft, j_soft = index(-0.5), index(0.5)
i_main, j_main = index(-1.2), index(1.2)
for m in [3, 5]:
    a, b = np.meshgrid(np.arange(-m, m+1), np.arange(-m, m+1), indexing="ij")
    trial = surface + rng.normal(size=surface.shape)
    values = trial[i_soft + a, j_soft + b].ravel()
    fit = np.linalg.lstsq(design(a.ravel()*h, b.ravel()*h), values,
                          rcond=None)[0]
    assert np.isclose(-fit[5]/2, estimate(trial, m)[i_soft, j_soft], rtol=1e-7)
    u, weight = kernel_nodes(m)
    average = weight @ density(-0.5 + u[:, None], 0.5 + u[None, :]) @ weight
    assert np.isclose(average, estimate(surface, m)[i_soft, j_soft], rtol=1e-7)
peak_main, peak_soft = density(-1.2, 1.2), density(-0.5, 0.5)
actual_bias = estimate(surface, 2)[i_main, j_main] - peak_main
predicted_bias = h**2 * 17 / 30 * (-2 * peak_main / 0.30**2)
assert np.isclose(actual_bias, predicted_bias, rtol=0.03)

# Reversible ridge: profile, compact support, integral and large-window height.
reversible_surface = np.broadcast_to(reversible(field), surface.shape)
i_ridge = index(0.5)
for m in [4, 8]:
    ridge_map = estimate(extend(reversible_surface), m)
    for lag in [-m, 0, m, 2*m]:
        assert abs(ridge_map[i_ridge, i_ridge + lag]
                   - ridge_profile(m, 0.5, lag)) < 1e-8
    u, weight = kernel_nodes(m)
    integral = h * ridge_map[i_ridge, i_ridge-2*m:i_ridge+2*m+1].sum()
    assert np.isclose(integral, 0.5 * weight @ chi(0.5 + u), rtol=1e-8)
large_m = 200
height_integral = h * np.sum(kernel_height(np.arange(-large_m, large_m),
                                           large_m)**2)
assert np.isclose(height_integral * large_m * h, 0.6, rtol=0.01)

# Behaviour of fits that use only measured points.
for m in range(1, 9):
    a, b, w = domain_weights(m, 0)
    assert abs(w @ np.exp(b / m)) < 1e-10
    assert np.isclose(w @ (a*a*b), -(6*m + 1) / 7, atol=1e-8)
    assert np.isclose(w @ (a*b*b), (6*m + 1) / 7, atol=1e-8)
    a, b, w = domain_weights(m, 2*m)
    assert abs(w @ np.exp(b / m)) < 1e-10
leak = []
for lag in range(81):
    a, b, w = domain_weights(40, lag)
    leak.append(w @ b**3)
worst_lag = int(np.argmax(np.abs(leak)))
a, b, w = domain_weights(80, 2 * worst_lag)
assert abs(leak[worst_lag]) > 0.04
assert np.isclose((w @ b**3) / leak[worst_lag], 2, rtol=0.06)

# A genuine uniform density behaves differently from a reversible ridge.
rho_uniform = 5.0
er_grid, e_grid = field[:, None], field[None, :]
uniform_surface = -2 * rho_uniform * (
    (max_field**2 - e_grid**2) / 2 - er_grid * (max_field - e_grid))
uniform_domain = domain_estimate(uniform_surface, i_ridge, i_ridge, 8)
uniform_extended = estimate(extend(uniform_surface), 8)[i_ridge, i_ridge]
assert np.isclose(uniform_domain, rho_uniform, rtol=1e-7)
assert np.isclose(uniform_extended, rho_uniform / 2, rtol=1e-7)

# Monte Carlo noise propagation, including copied points and curve offsets.
test_sigma, test_tau = 0.05, 0.10
noise = rng.normal(0, test_sigma, (1500, 41, 41))
noise += rng.normal(0, test_tau, (1500, 41, 1))
noise_extended = extend(noise)
map4, map6 = estimate(noise_extended, 4), estimate(noise_extended, 6)
inside4, inside6 = map4[:, 8:14, 26:34], map6[:, 8:14, 26:34]
assert np.isclose(inside4.std(), full_sd(4, test_sigma), rtol=0.05)
diagonal = np.arange(14, 27)
assert np.isclose(map4[:, diagonal, diagonal].std(),
                  extended_sd(4, [0], test_sigma), rtol=0.06)


def overlap(shift, m):
    t = np.arange(-m, m - shift + 1)
    return np.sum(t * (t + shift)) / square_sum(m)


correlation = np.corrcoef(map4[:, 8:13, 26:32].ravel(),
                          map4[:, 9:14, 28:34].ravel())[0, 1]
assert abs(correlation - overlap(1, 4) * overlap(2, 4)) < 0.05
q4, q6 = 3*4**2 + 3*4 - 1, 3*6**2 + 3*6 - 1
c4, c6 = q6 / (q6 - q4), q4 / (q6 - q4)


def extrapolated_sd(sigma):
    v4, v6 = full_sd(4, sigma)**2, full_sd(6, sigma)**2
    return np.sqrt(c4**2 * v4 + (c6**2 - 2*c4*c6) * v6)


assert np.isclose((c4*inside4 - c6*inside6).std(),
                  extrapolated_sd(test_sigma), rtol=0.05)
strip = np.array([map4[:, i, i-8:i+9].sum(axis=1) for i in range(16, 25)])
assert np.isclose(strip.std(), extended_sd(4, range(-8, 9), test_sigma),
                  rtol=0.08)
for lag in [0, 3]:
    a, b, w = domain_weights(4, lag)
    samples = noise[:, 20 + a.astype(int), 20 + lag + b.astype(int)].T
    fitted = np.linalg.lstsq(design(a, b), samples, rcond=None)[0][5]
    assert np.isclose(fitted.std() / (2*h**2),
                      domain_sd(4, lag, test_sigma, test_tau), rtol=0.09)

# Two synthetic repeats; their difference separates white noise and offsets.
sigma_input, tau_input = 0.07, 0.10
repeats = [surface + rng.normal(0, sigma_input, surface.shape)
           + rng.normal(0, tau_input, (field.size, 1)) for _ in range(2)]
difference = repeats[0] - repeats[1]
sum_squares, freedom, row_means, row_sizes = 0.0, 0, [], []
for i in range(field.size - 20):
    row = difference[i, i:]
    sum_squares += np.sum((row - row.mean())**2)
    freedom += row.size - 1
    row_means.append(row.mean())
    row_sizes.append(row.size)
sigma_hat = np.sqrt(sum_squares / freedom / 2)
tau_hat = np.sqrt(max(0, np.mean(np.square(row_means)) / 2
                      - sigma_hat**2 * np.mean(1 / np.array(row_sizes))))
assert np.isclose(sigma_hat, sigma_input, rtol=0.04)
assert np.isclose(tau_hat, tau_input, rtol=0.20)
measured = sum(repeats) / 2
measured_extended = extend(measured)
sigma_mean, tau_mean = sigma_hat / np.sqrt(2), tau_hat / np.sqrt(2)
ii, jj = np.indices(surface.shape)
region = (ii >= 4) & (jj < field.size - 4) & (jj - ii >= 8)
z = (estimate(measured_extended, 4) - estimate(extended_surface, 4))[region]
z_rms = np.sqrt(np.mean((z / full_sd(4, sigma_mean))**2))
assert abs(z_rms - 1) < 0.12

windows = range(2, 11)
rms_soft, rms_main = {}, {}
for m in windows:
    clean = estimate(surface, m)
    rms_soft[m] = np.hypot(clean[i_soft, j_soft] - peak_soft,
                           full_sd(m, sigma_mean))
    rms_main[m] = np.hypot(clean[i_main, j_main] - peak_main,
                           full_sd(m, sigma_mean))
best_soft = min(rms_soft, key=rms_soft.get)
best_main = min(rms_main, key=rms_main.get)

clean4 = estimate(surface, 4)[i_soft, j_soft]
clean6 = estimate(surface, 6)[i_soft, j_soft]
clean_extra = c4 * clean4 - c6 * clean6
assert abs(clean_extra - peak_soft) < abs(clean4 - peak_soft) / 3
observed4 = estimate(measured_extended, 4)[i_soft, j_soft]
observed6 = estimate(measured_extended, 6)[i_soft, j_soft]
observed_extra = c4 * observed4 - c6 * observed6
extra_sd = extrapolated_sd(sigma_mean)
assert abs(observed_extra - clean_extra) < 4.5 * extra_sd

print("Example: rough regime of a 10 nm ferroelectric Hf-Zr oxide film")
print(f"Field limit {max_field:.1f} MV/cm; step {h:.3f} MV/cm; "
      f"curves {field.size} (count)")
for name, (p, c, w) in zip(["Main", "Soft"], populations):
    print(f"{name}: amplitude {p:.1f} uC/cm2; center {c:.2f} MV/cm; "
          f"width {w:.2f} MV/cm")
print(f"Relative permittivity: background {eps_background:.0f}, "
      f"tunable {eps_tunable:.0f} (dimensionless)")
print(f"Permittivity tuning field {tuning_field:.1f} MV/cm")
print(f"Input noise per repeat: white {sigma_input:.3f}, "
      f"offset {tau_input:.3f} uC/cm2")
print(f"Recovered noise: white {sigma_hat:.4f}, offset {tau_hat:.4f} uC/cm2")
print(f"White noise after averaging two repeats {sigma_mean:.4f} uC/cm2")
print(f"Normalized map error, m=4: rms {z_rms:.3f} (dimensionless)")
print(f"Neighbour correlation along E, m=4: {overlap(1, 4):.3f} "
      "(dimensionless)")
print("All densities below are in uC/cm2/(MV/cm)^2")
print(f"True peak densities: main {peak_main:.2f}, soft {peak_soft:.2f}")
print(f"Best m: main {best_main}, soft {best_soft} (grid steps)")
print(f"Best rms errors: main {rms_main[best_main]:.2f}, "
      f"soft {rms_soft[best_soft]:.2f}")

for m in [3, 4, 6, 8]:
    result = estimate(measured_extended, m)
    clean = estimate(extended_surface, m)
    height = result[i_ridge, i_ridge]
    height_sd = extended_sd(m, [0], sigma_mean)
    domain = domain_estimate(measured, i_ridge, i_ridge, m)
    domain_error = domain_sd(m, 0, sigma_mean, tau_mean)
    scale = 2 * h / eps_unit
    recovered_eps = scale * result[i_ridge, i_ridge-2*m:i_ridge+2*m+1].sum()
    eps_sd = scale * extended_sd(m, range(-2*m, 2*m+1), sigma_mean)
    assert abs(domain) < 4.5 * domain_error
    assert abs(recovered_eps - chi(0.5)/eps_unit) < 4.5 * eps_sd
    if m == 8:
        assert height > 5 * height_sd
        assert abs(domain - 2 * height) > 5 * np.hypot(domain_error,
                                                       2 * height_sd)
    print(f"m={m}: interior noise {full_sd(m, sigma_mean):.3f}; soft mean "
          f"{clean[i_soft, j_soft]:.2f}, observed {result[i_soft, j_soft]:.2f}")
    print(f"  ridge expected {ridge_profile(m, 0.5, 0):.2f}, observed "
          f"{height:.2f} +/- {height_sd:.2f}")
    print(f"  domain-only diagonal {domain:.2f} +/- {domain_error:.2f}; "
          f"false density at gap 0.2 MV/cm {clean[i_ridge, i_ridge+8]:.3f}")
    print(f"  recovered permittivity {recovered_eps:.1f} +/- {eps_sd:.1f} "
          "(dimensionless)")
print(f"True density at that 0.2 MV/cm gap {density(0.5, 0.7):.1e}")
print(f"True permittivity at 0.5 MV/cm {chi(0.5)/eps_unit:.2f} (dimensionless)")
print(f"Soft peak extrapolated from m=4,6: {observed_extra:.2f} "
      f"+/- {extra_sd:.2f}; noiseless {clean_extra:.2f}")
print(f"Uniform-density check: true {rho_uniform:.2f}, domain "
      f"{uniform_domain:.2f}, extended {uniform_extended:.2f}")
domain_leak = max(abs(domain_estimate(reversible_surface, i_ridge,
                                    i_ridge + lag, 8)) for lag in range(17))
print(f"Largest domain-only reversible leakage at the tested reversal field, m=8: {domain_leak:.1e}")

# Order-of-magnitude estimates for physics absent from the synthetic data.
thickness, dead_thickness, dead_eps = 10e-9, 0.3e-9, 30.0
temperature, activation_volume = 300.0, 10e-27
sweep_time, side, resistance = 1e-3, 50e-6, 50.0
barrier_ev, tunnel_mass, breakdown_field = 2.0, 0.2, 4.0
saturation = sum(p for p, _, _ in populations)
total_peak = surface[0, -1]
dead_field = (total_peak * 0.01 * dead_thickness
              / (const.epsilon_0 * dead_eps * thickness) / 1e8)
creep_field = (const.k * temperature * np.log(10)
               / (2 * saturation * 0.01 * activation_volume) / 1e8)
max_slope = np.max(np.diff(surface[0]) / h)
creep_polarization = creep_field * max_slope
jitter_voltage = 1e-3
jitter_polarization = jitter_voltage / thickness / 1e8 * max_slope
current = max_slope * 0.01 * (2*max_field/sweep_time) * side**2
series_field = current * resistance / thickness / 1e8
electric_field, barrier = max_field * 1e8, barrier_ev * const.e
exponent = (4 * np.sqrt(2*tunnel_mass*const.m_e) * barrier**1.5
            / (3 * const.hbar * const.e * electric_field))
tunnel_current = (const.e**3 * electric_field**2
                  / (8*np.pi*const.h*barrier*tunnel_mass) * np.exp(-exponent))
tunnel_charge = tunnel_current * sweep_time * 100
state_eps = 3.0
state_density = 0.5 * eps_unit * state_eps * gaussian(0, 0.30)
print("Neglected effects: rough inputs and order-of-magnitude results")
print(f"Dead layer {dead_thickness*1e9:.1f} nm, permittivity {dead_eps:.0f} "
      f"(dimensionless): field shift without charge injection {dead_field:.3f} MV/cm")
print(f"Creep at {temperature:.0f} K, volume {activation_volume*1e27:.0f} nm3: "
      f"{creep_field:.3f} MV/cm per time decade")
print(f"Corresponding maximum creep polarization {creep_polarization:.2f} uC/cm2")
print(f"Voltage jitter {jitter_voltage*1e3:.0f} mV: maximum polarization error "
      f"{jitter_polarization:.3f} uC/cm2")
print(f"Sweep {sweep_time*1e3:.0f} ms, square side {side*1e6:.0f} um, "
      f"{resistance:.0f} ohm: series field {series_field:.1e} MV/cm")
print(f"Tunnelling barrier {barrier_ev:.1f} eV, mass {tunnel_mass:.1f} m_e: "
      f"charge bound {tunnel_charge:.1e} uC/cm2")
print(f"Rough breakdown field {breakdown_field:.1f} MV/cm; peak-field fraction "
      f"{max_field/breakdown_field:.2f} (dimensionless)")
print(f"State permittivity change {state_eps:.0f} (dimensionless): "
      f"density scale {state_density:.3f} uC/cm2/(MV/cm)^2")
print("success")
```

Running it gives:

```
Example: rough regime of a 10 nm ferroelectric Hf-Zr oxide film
Field limit 3.0 MV/cm; step 0.025 MV/cm; curves 241 (count)
Main: amplitude 18.0 uC/cm2; center 1.20 MV/cm; width 0.30 MV/cm
Soft: amplitude 3.0 uC/cm2; center 0.50 MV/cm; width 0.15 MV/cm
Relative permittivity: background 25, tunable 10 (dimensionless)
Permittivity tuning field 1.0 MV/cm
Input noise per repeat: white 0.070, offset 0.100 uC/cm2
Recovered noise: white 0.0705, offset 0.1060 uC/cm2
White noise after averaging two repeats 0.0499 uC/cm2
Normalized map error, m=4: rms 0.985 (dimensionless)
Neighbour correlation along E, m=4: 0.667 (dimensionless)
All densities below are in uC/cm2/(MV/cm)^2
True peak densities: main 31.83, soft 21.36
Best m: main 4, soft 3 (grid steps)
Best rms errors: main 1.08, soft 1.93
m=3: interior noise 1.424; soft mean 20.06, observed 22.59
  ridge expected 10.39, observed 9.14 +/- 1.22
  domain-only diagonal 3.88 +/- 5.50; false density at gap 0.2 MV/cm 0.000
  recovered permittivity 28.2 +/- 4.6 (dimensionless)
m=4: interior noise 0.665; soft mean 19.24, observed 19.61
  ridge expected 7.95, observed 8.00 +/- 0.61
  domain-only diagonal 4.96 +/- 2.62; false density at gap 0.2 MV/cm 0.000
  recovered permittivity 29.1 +/- 3.1 (dimensionless)
m=6: interior noise 0.219; soft mean 17.25, observed 17.23
  ridge expected 5.43, observed 5.43 +/- 0.22
  domain-only diagonal 1.90 +/- 0.89; false density at gap 0.2 MV/cm 0.937
  recovered permittivity 30.1 +/- 1.7 (dimensionless)
m=8: interior noise 0.098; soft mean 15.05, observed 14.92
  ridge expected 4.13, observed 3.99 +/- 0.11
  domain-only diagonal 0.08 +/- 0.41; false density at gap 0.2 MV/cm 1.562
  recovered permittivity 30.8 +/- 1.2 (dimensionless)
True density at that 0.2 MV/cm gap 8.5e-07
True permittivity at 0.5 MV/cm 32.86 (dimensionless)
Soft peak extrapolated from m=4,6: 21.75 +/- 1.21; noiseless 21.02
Uniform-density check: true 5.00, domain 5.00, extended 2.50
Largest domain-only reversible leakage at the tested reversal field, m=8: 2.2e-04
Neglected effects: rough inputs and order-of-magnitude results
Dead layer 0.3 nm, permittivity 30 (dimensionless): field shift without charge injection 0.322 MV/cm
Creep at 300 K, volume 10 nm3: 0.023 MV/cm per time decade
Corresponding maximum creep polarization 1.14 uC/cm2
Voltage jitter 1 mV: maximum polarization error 0.050 uC/cm2
Sweep 1 ms, square side 50 um, 50 ohm: series field 3.8e-04 MV/cm
Tunnelling barrier 2.0 eV, mass 0.2 m_e: charge bound 1.1e-02 uC/cm2
Rough breakdown field 4.0 MV/cm; peak-field fraction 0.75 (dimensionless)
State permittivity change 3 (dimensionless): density scale 0.177 uC/cm2/(MV/cm)^2
success
```
